# Calibration factors and the oxygen content of silicon wafers

Two silicon wafers with the same infrared absorption coefficient at the oxygen band contain the same density of interstitial oxygen, even if one is quoted with the calibration factor $4.81\times10^{17}\ \mathrm{cm^{-2}}$ and the other with $3.14\times10^{17}\ \mathrm{cm^{-2}}$. The first quote is 1.53 times the second because the factors stand in that ratio. The oxygen contents do not.

The absorption coefficient $\alpha$ meant here is the net peak value of the band at $1107\ \mathrm{cm^{-1}}$. It is defined by decay of the intensity as $e^{-\alpha z}$, after the absorption of the silicon lattice itself has been subtracted. Both wafers must be measured at the same temperature and resolution, have the same line shape, and be evaluated in the same way. Oxygen bound in precipitates does not count, since this band belongs to single oxygen atoms sitting between two silicon atoms. Silica precipitates can, however, have a broad band of their own that overlaps this one, and in heat-treated wafers that contribution must be subtracted as well.

## A counter-example in numbers

Suppose that a larger quoted number did mean more oxygen. Take wafer A, quoted with the old factor, and wafer B, quoted with the other, both with $\alpha=2.50\ \mathrm{cm^{-1}}$. A quote is the product $Q=k\alpha$, so

$$Q_A=4.81\times10^{17}\times2.50=1.20\times10^{18}\ \mathrm{cm^{-3}},$$
$$Q_B=3.14\times10^{17}\times2.50=7.85\times10^{17}\ \mathrm{cm^{-3}}.$$

With roughly $5.0\times10^{22}$ silicon atoms per cubic centimetre, these are 24.1 and 15.7 parts per million atomic. Wafer A looks richer by 53 %. Now quote wafer A again, from the same spectrum, with the other factor:

$$Q_A'=Q_A\,\frac{3.14}{4.81}=0.653\,Q_A=7.85\times10^{17}\ \mathrm{cm^{-3}}.$$

The quote of A has fallen to that of B, and no atom has left the wafer. The excess was a property of the arithmetic.

The order of two quotes can even be opposite to the order of the contents. Let wafer C be quoted at $10.0\times10^{17}\ \mathrm{cm^{-3}}$ with the old factor, and wafer D at $8.0\times10^{17}\ \mathrm{cm^{-3}}$ with the other. Dividing each quote by its own factor recovers what was measured:

$$\alpha_C=\frac{10.0}{4.81}=2.08\ \mathrm{cm^{-1}},\qquad \alpha_D=\frac{8.0}{3.14}=2.55\ \mathrm{cm^{-1}}.$$

Wafer D, with the smaller quote, absorbs more and holds 1.23 times as much interstitial oxygen. On the scale used for D, wafer C would be quoted at $6.5\times10^{17}\ \mathrm{cm^{-3}}$.

## The general statement and its proof

Let a beam of intensity $I$ cross a layer of area $S$ and thickness $dz$ containing $N$ oxygen defects per unit volume. The layer holds $NS\,dz$ defects. Each removes the power $\sigma I$, which defines its absorption cross-section $\sigma$. If the defects are dilute enough to absorb independently, the power balance is

$$S\,dI=-(NS\,dz)\,\sigma I\quad\Rightarrow\quad \frac{dI}{dz}=-N\sigma I .$$

Comparison with $I\propto e^{-\alpha z}$ gives

$$\alpha=N\sigma,\qquad N=\frac{\alpha}{\sigma}.$$

The correct calibration factor is therefore $k_{\rm true}=1/\sigma$. This explains its unit: "per square centimetre" is the inverse of a cross-section, not a number of oxygen atoms on a surface.

For two wafers with the same $\sigma$,

$$\frac{N_A}{N_B}=\frac{\alpha_A/\sigma}{\alpha_B/\sigma}=\frac{\alpha_A}{\alpha_B}=\frac{Q_A/k_A}{Q_B/k_B}.$$

The last step uses $\alpha=Q/k$ for each wafer. If $\alpha_A=\alpha_B$, then $N_A=N_B$, while $Q_A/Q_B=k_A/k_B$. The value of $\sigma$ has cancelled, so the comparison does not require a decision about which factor is right. That decision affects the absolute content: it is $1.20\times10^{18}\ \mathrm{cm^{-3}}$ in both wafers A and B if the old factor is right, and $7.85\times10^{17}\ \mathrm{cm^{-3}}$ in both if the other is.

The proof rests on $\sigma$ being common to the two wafers. What fixes $\sigma$ must therefore be examined.

## What fixes the cross-section

The band comes from the antisymmetric stretching motion, in which the oxygen atom moves against its two silicon neighbours. Model it as a harmonic oscillator with coordinate $x$, angular frequency $\omega_0$, and dipole moment $qx$ along the line joining the two silicon atoms. If the neighbours move together, the reduced mass is

$$m=\frac{m_{\rm O}\,(2m_{\rm Si})}{m_{\rm O}+2m_{\rm Si}}=12.45\ \mathrm{u}.$$

The apparent charge $q$ is defined with respect to the average field in the crystal. It thus includes the difference between that field and the field at the defect, as well as the electronic charge that shifts with the atoms.

**Transition rate.** In a field $E_0\cos\omega t$ the perturbation is $-\mu E_0\cos\omega t$, where $\mu$ is the dipole component along the field. The cosine contains two exponentials, each of amplitude $\mu E_0/2$, and one of them drives absorption. The golden rule gives the rate

$$W=\frac{2\pi}{\hbar^2}\left|\frac{\mu_{01}E_0}{2}\right|^2 g(\omega)=\frac{\pi|\mu_{01}|^2E_0^2}{2\hbar^2}\,g(\omega),$$

where $g$ is the line shape, with unit area in $\omega$. The absorbed power is $\hbar\omega W$, and the intensity in a medium of refractive index $n$ is $I=\tfrac12 n\varepsilon_0cE_0^2$. Their ratio is the cross-section:

$$\sigma(\omega)=\frac{\hbar\omega W}{I}=\frac{\pi\omega|\mu_{01}|^2}{n\varepsilon_0c\hbar}\,g(\omega).$$

**Matrix element.** With $x=\sqrt{\hbar/2m\omega_0}\,(a+a^\dagger)$ and $\langle0|a|1\rangle=1$,

$$|x_{01}|^2=\frac{\hbar}{2m\omega_0},$$

which gives $x_{01}=3.50$ pm.

**Orientation.** The defect axes point along the four directions $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. Let them be equally occupied. For a unit polarization vector $\mathbf e$, the average of $(\mathbf e\cdot\mathbf u)^2$ contains squares such as $e_x^2$, each with weight $1/3$, and cross terms such as $e_xe_y$, whose signs $+,-,-,+$ cancel. The average is $(e_x^2+e_y^2+e_z^2)/3=1/3$ for every polarization. Hence $|\mu_{01}|^2=q^2|x_{01}|^2/3$.

**Area and peak.** The line is narrow, so $\omega$ in front of $g$ may be replaced by $\omega_0$. Integration then gives

$$\int\sigma\,d\omega=\frac{\pi\omega_0}{n\varepsilon_0c\hbar}\,\frac{q^2}{3}\,\frac{\hbar}{2m\omega_0}=\frac{\pi q^2}{6n\varepsilon_0mc}.$$

A Lorentzian with full width $\gamma$ at half maximum,

$$g(\omega)=\frac{\gamma/2\pi}{(\omega-\omega_0)^2+\gamma^2/4},$$

has the peak value $g(\omega_0)=2/\pi\gamma$. The peak cross-section is the area times this value:

$$\sigma_{\rm peak}=\frac{\pi q^2}{6n\varepsilon_0mc}\,\frac{2}{\pi\gamma}=\frac{q^2}{3n\varepsilon_0mc\gamma}.$$

Mass, charge, index and linewidth enter. The table of factors in use at a laboratory does not.

The area was also computed by integrating the absorption that follows from the complex dielectric function of the same oscillators. Both calculations use the charge $6.6\,e$, which belongs to the factor $3.14\times10^{17}\ \mathrm{cm^{-2}}$ as shown below. The result is $3.106\times10^{-9}\ \mathrm{m^2\,rad/s}$, against $3.110\times10^{-9}$ from the golden rule, a difference of about 0.1 %.

**Two factors, two charges.** The old factor corresponds to $\sigma_{\rm peak}=2.08\times10^{-18}\ \mathrm{cm^2}$ and the other to $3.18\times10^{-18}\ \mathrm{cm^2}$. With a rough linewidth of $33\ \mathrm{cm^{-1}}$ and $n=3.42$, solving the last formula for $q$ gives $5.3\,e$ and $6.6\,e$. These are parameters of the model, not ionic charges. One oscillator in one host cannot have both values, so the two factors are competing estimates of a single constant. They do not describe two kinds of wafer.

**Temperature.** Thermal occupation of the higher levels might seem to change $\sigma$. Let $p_v$ be the occupation of level $v$. Absorption from $v$ to $v+1$ and stimulated emission back both have strength proportional to $v+1$, so the net absorption relative to a cold oscillator is

$$\sum_{v\ge0}(p_v-p_{v+1})(v+1)=\sum_{v\ge0}p_v\,[(v+1)-v]=1.$$

In the second sum the index of the emission term has been shifted by one. In the harmonic model the occupation cancels. It is small anyway: for a quantum of 137 meV at 300 K the Boltzmann factor is 0.005. Temperature can still act through the linewidth, which the harmonic model does not predict.

## From transmission to the absorption coefficient

A spectrometer measures transmission, and equal values of $\alpha$ mean little unless they were extracted correctly. Let a polished slab have thickness $d$, surface reflectance $R$ and single-pass attenuation $y=e^{-\alpha_{\rm tot}d}$, where $\alpha_{\rm tot}$ includes the lattice absorption. The direct beam carries the fraction $(1-R)^2y$. Every further round trip multiplies it by $R^2y^2$. If interference is averaged out, the intensities add as a geometric series:

$$T=(1-R)^2y\,(1+R^2y^2+R^4y^4+\dots)=\frac{(1-R)^2y}{1-R^2y^2}.$$

Multiplying by the denominator gives $TR^2y^2+(1-R)^2y-T=0$, whose positive root is

$$y=\frac{-(1-R)^2+\sqrt{(1-R)^4+4T^2R^2}}{2TR^2}.$$

For silicon $R=[(n-1)/(n+1)]^2=0.2998$. Let wafer A be 0.07 cm thick. Its calculated transmission at the peak is $T=0.4109$, so

$$y=\frac{-0.4903+\sqrt{0.2404+0.0607}}{0.0739}=0.791,$$
$$\alpha_{\rm tot}=-\frac{\ln0.791}{0.07\ \mathrm{cm}}=3.35\ \mathrm{cm^{-1}}.$$

An oxygen-free reference of the same thickness has $T=0.5021$, and the same steps return the lattice value, $0.85\ \mathrm{cm^{-1}}$. The difference is $2.50\ \mathrm{cm^{-1}}$.

Let wafer B be a slab 0.20 cm thick. Its transmission is 0.2569 and that of its reference 0.4419, and the result is again $2.50\ \mathrm{cm^{-1}}$. All four transmissions were calculated from the wave field in the slab, averaged over the interference phase, and not from the intensity formula used to invert them.

## When equal reported values do not mean equal oxygen

**Reflections ignored.** The simpler estimate $\ln(T_{\rm ref}/T)/d$ gives $2.86\ \mathrm{cm^{-1}}$ for the thin slab and $2.71\ \mathrm{cm^{-1}}$ for the thick one. These are 14.4 % and 8.5 % above the correct value. To see why, write $s=\alpha_{\rm tot}d$, so that $y=e^{-s}$, and differentiate the transmission:

$$-\frac{d\ln T}{ds}=1+\frac{2R^2y^2}{1-R^2y^2}=\frac{1+R^2y^2}{1-R^2y^2}.$$

This exceeds one because reflected light crosses the slab several times. It approaches one in a strongly absorbing slab, where the repeated beams die out. Two slabs of different thickness that agree in this uncorrected estimate therefore differ in oxygen.

**Lattice absorption left in.** Without the reference, wafer A would be assigned $3.35\ \mathrm{cm^{-1}}$, which is 34 % too much.

**Different logarithms.** If the decay is written as $10^{-az}$, then $a=\alpha/\ln10=1.09\ \mathrm{cm^{-1}}$ for the same wafer. The number $a$ must not be compared with $\alpha$, nor multiplied by a factor meant for $\alpha$.

**Different linewidths.** At fixed charge and mass the area under the line is fixed, so $\sigma_{\rm peak}\propto1/\gamma$. A line narrower by 10 % has a peak of $2.78\ \mathrm{cm^{-1}}$ at unchanged oxygen content, which is 11 % higher. The ratio of contents becomes

$$\frac{N_A}{N_B}=\frac{\alpha_A}{\alpha_B}\,\frac{\sigma_B}{\sigma_A}=\frac{\alpha_A}{\alpha_B}\,\frac{\gamma_A}{\gamma_B}.$$

At equal peaks, the wafer with the narrower line has less oxygen. A spectrum taken cold, if its line is narrower, needs its own calibration factor.

**Different resolution.** Let $\Gamma$ be the linewidth and $u$ the distance from the peak, both in $\mathrm{cm^{-1}}$. Near its top the line falls as $1-4u^2/\Gamma^2$. A triangular slit function of full width $w$ at half maximum has mean square $\langle u^2\rangle=w^2/6$, so the peak is lowered by the fraction

$$\frac{4}{\Gamma^2}\,\frac{w^2}{6}=\frac{2w^2}{3\Gamma^2}.$$

For $w=4\ \mathrm{cm^{-1}}$ this is 0.98 %. Averaging the transmission of the thin slab numerically gives 0.96 %.

**Free carriers.** Carriers of density $N_e$, effective mass $m^*$ and scattering time $\tau$ add $-N_ee^2/[\varepsilon_0m^*(\omega^2+i\omega/\tau)]$ to the dielectric function in the Drude model. For $\omega\tau\gg1$ its imaginary part is $N_ee^2/(\varepsilon_0m^*\omega^3\tau)$. Weak absorption obeys $\alpha=\omega\,\mathrm{Im}\,\varepsilon/(nc)$, hence

$$\alpha_{\rm fc}=\frac{N_ee^2}{n\varepsilon_0cm^*\omega^2\tau}.$$

For $10^{15}$ electrons per cubic centimetre, a rough mobility of $1350\ \mathrm{cm^2/Vs}$ and $m^*=0.26$ electron masses, this is $0.014\ \mathrm{cm^{-1}}$, or 0.6 % of the oxygen signal. Here the scattering time was taken from the mobility $\mu_e$ through $\tau=m^*\mu_e/e$. The scattering time at infrared frequencies can be shorter than this static value, and the real absorption can then be several times larger, so the result is only a rough guide. In this model the absorption grows in proportion to the density at fixed mobility. A reference with the same doping removes it. An undoped reference alone does not, although a baseline drawn under the band takes out most of such a smooth background.

## Reading the result for real wafers

The example lies in the regime of silicon pulled from a melt in a silica crucible, where oxygen densities are roughly several $10^{17}$ to $10^{18}\ \mathrm{cm^{-3}}$. The linewidth, index and lattice absorption are rough room-temperature values. Real wafers can break the assumption that all oxygen is interstitial, because heat treatment can drive part of it into precipitates. If a fraction $f$ has precipitated, the total is $N/(1-f)$. With $f=0.2$, chosen for illustration, it exceeds the interstitial content by 25 %. Two wafers with equal $\alpha$ may differ by that much in total oxygen if one has precipitated and the other has not. Real wafers may also have a rough back surface, which scatters light and invalidates the slab formula; that error is not sized here. The model further omits the coupling of the stretching mode to slower motions of the oxygen atom, which affects the line shape. This changes the inferred charges, but it leaves the comparison intact as long as both wafers have the same line.

An oxygen specification must name its factor, together with the definition of $\alpha$ and the measuring conditions to which that factor belongs. A limit of $10.0\times10^{17}\ \mathrm{cm^{-3}}$ on the old scale is the same limit as $6.5\times10^{17}\ \mathrm{cm^{-3}}$ on the other, provided that both refer to the same definition of $\alpha$ and the same measuring conditions. An error in a calibration factor shifts all contents derived with it by one common ratio, so it cannot make one of two equally absorbing wafers richer. Errors in the separate measurements of $\alpha$ do not cancel in this way, and they limit how well equality can be established. The numerical output below lists the values used.

## Table of computed values

```
old factor: 4.810e+17 cm^-2
other factor: 3.140e+17 cm^-2
ratio old/other: 1.5318
conversion other/old: 0.6528
example net alpha: 2.50 cm^-1
quote with old factor: 1.2025e+18 cm^-3
quote with other factor: 7.8500e+17 cm^-3
silicon atom density (rough): 5.0e+22 cm^-3
old quote: 24.05 ppm atomic
other quote: 15.70 ppm atomic
old quote converted: 7.8500e+17 cm^-3
wafer C, old quote 10.0e17 cm^-3: alpha 2.079 cm^-1
wafer D, other quote 8.0e17 cm^-3: alpha 2.548 cm^-1
true oxygen ratio D/C: 1.2255
wafer C converted: 6.528e+17 cm^-3
line position: 1107 cm^-1
linewidth (rough): 33 cm^-1
refractive index (rough): 3.42
surface reflectance R: 0.2998
reduced mass: 12.452 u
matrix element x01: 3.497 pm
peak cross-section, old factor: 2.079e-18 cm^2
peak cross-section, other factor: 3.185e-18 cm^2
apparent charge, old factor: 5.32 e
apparent charge, other factor: 6.59 e
integrated cross-section, numeric: 3.1060e-09 m^2 rad/s
integrated cross-section, golden rule: 3.1096e-09 m^2 rad/s
lattice absorption (rough): 0.85 cm^-1
thickness 0.07 cm: T sample 0.4109, T reference 0.5021
  net alpha, reflections corrected: 2.5000 cm^-1
  net alpha, reflections ignored: 2.8611 cm^-1
  error from ignored reflections: 14.4 %
thickness 0.20 cm: T sample 0.2569, T reference 0.4419
  net alpha, reflections corrected: 2.5000 cm^-1
  net alpha, reflections ignored: 2.7114 cm^-1
  error from ignored reflections: 8.5 %
alpha without lattice subtraction: 3.350 cm^-1
base-10 coefficient of the same wafer: 1.086 cm^-1
alpha for a 10 % narrower line: 2.778 cm^-1
peak loss at 4 cm^-1 resolution: 0.96 %
carrier density (example): 1.0e+15 cm^-3
electron mobility (rough): 1350 cm2/Vs
free-carrier absorption (Drude): 0.0138 cm^-1
vibrational quantum: 137.3 meV
Boltzmann factor at 300 K: 0.00495
```
